# First-order L1₂ ordering from static concentration waves

## Model and conventions

A binary alloy $\mathrm A_{1-c}\mathrm B_c$ occupies the $N$ sites of a rigid fcc lattice with cube edge $a$. Set $p(\mathbf r)=1$ for a B atom and $0$ for an A atom. With pair energies and fixed $c$, the energy is, up to a constant,

$$H=\frac12\sum_{\mathbf r,\mathbf r'}w(\mathbf r-\mathbf r')\,p(\mathbf r)\,p(\mathbf r'),\qquad W(\mathbf k)=\sum_{\mathbf r}w(\mathbf r)\,e^{i\mathbf k\cdot\mathbf r}.\tag{1}$$

Here $w=w_{AA}+w_{BB}-2w_{AB}$ has cubic symmetry, and $w(0)=0$. The three ⟨100⟩ wave vectors $\mathbf k_j=(2\pi/a)\hat{\mathbf e}_j$ share one value $W\equiv W(100)$. Take it to be negative and the minimum of $W(\mathbf k)$. Define

$$t=\frac{k_BT}{|W|},\qquad q=c(1-c).$$

The lattice splits into four simple cubic sublattices $\alpha$. On each, the wave $\sigma_j=e^{i\mathbf k_j\cdot\mathbf r}$ is a constant sign:

| $\alpha$ | origin, in units of $a$ | $\sigma_1$ | $\sigma_2$ | $\sigma_3$ |
|---|---|---|---|---|
| 0 | (0, 0, 0) | + | + | + |
| 1 | (0, ½, ½) | + | − | − |
| 2 | (½, 0, ½) | − | + | − |
| 3 | (½, ½, 0) | − | − | + |

The sum $\mathbf k_1+\mathbf k_2+\mathbf k_3=(2\pi/a)(1,1,1)$ is a reciprocal lattice vector, so $\sigma_1\sigma_2\sigma_3=1$ on every site. Let a bar denote the average over the four sublattices. For any combination $u=\sum_j u_j\sigma_j$,

$$\overline u=0,\qquad \overline{u^2}=\sum_j u_j^2,\qquad \overline{u^3}=6u_1u_2u_3.\tag{2}$$

The amplitudes $\eta_j$ of the static concentration waves are defined through the mean occupations:

$$n_\alpha=\langle p\rangle_\alpha=c+\frac14\sum_j\eta_j\,\sigma_j(\alpha).\tag{3}$$

A lattice translation multiplies each $\eta_j$ by the sign $\sigma_j$ in one row of the table, and point operations about the origin permute the $\eta_j$. The product $\eta_1\eta_2\eta_3$ is therefore invariant. Every other cubic monomial changes sign under some translation and is forbidden.

The L1₂ state has $\eta_1=\eta_2=\eta_3=\eta$, that is,

$$n_0=c+\tfrac34\eta,\qquad n_1=n_2=n_3=c-\tfrac14\eta .$$

Thus $\eta=n_0-n_1$, and $\eta=1$ is perfect order at $c=1/4$.

Three quantities are sought: the coefficient of $\eta_1\eta_2\eta_3$; the spinodal $T_s$, where the disordered state loses local stability; and the temperature $T_0$ at which ordered and disordered states of the same composition have equal free energies.

## Route 1: variational free energy of the waves

**Trial state.** By the Gibbs–Bogoliubov inequality, $\langle H\rangle-TS$ of any trial distribution bounds the free energy from above. Take independent sites with the means (3). Their composition fluctuates by order $N^{-1/2}$, which does not affect the free energy per site as $N\to\infty$.

Each wave is an eigenfunction of the convolution with $w$, with eigenvalue $W$. By (2), the energy per site is

$$\frac{\langle H\rangle}{N}=\frac12W(0)\,c^2+\frac{W}{32}\sum_j\eta_j^2 .$$

The entropy per site is $-k_B\overline{s(n_\alpha)}$, with $s(n)=n\ln n+(1-n)\ln(1-n)$. Measured from the disordered state, in units of $|W|$, the free energy per site is

$$\phi=-\frac1{32}\sum_j\eta_j^2+t\left[\,\overline{s(n_\alpha)}-s(c)\right].\tag{4}$$

**Landau expansion.** The derivatives are $s''(c)=1/q$ and $s'''(c)=-(1-2c)/q^2$. Expand (4) and use (2) with $u_j=\eta_j/4$:

$$\phi=\frac1{32}\left(\frac tq-1\right)\sum_j\eta_j^2-\frac{t\,(1-2c)}{64\,q^2}\,\eta_1\eta_2\eta_3+O(\eta^4).\tag{5}$$

The quadratic term changes sign at the spinodal $t_s=q$. The cubic term comes from the entropy, needs all three waves, and vanishes at $c=1/2$. For $c<1/2$ it favours $\eta_1\eta_2\eta_3>0$. The four sign patterns with a positive product put the B-rich sites on each of the four sublattices in turn.

At $t=t_s$ and $c\ne1/2$, the cubic term makes $\phi$ negative for small $\eta$ with the sign of $1-2c$. By continuity, such a state still has $\phi<0$ slightly above $t_s$, where $\eta=0$ is a strict local minimum. Order therefore sets in above the spinodal, by a jump.

**Equal free energies at $c=1/4$.** Keep the full logarithms. On the L1₂ line,

$$\phi=-\frac3{32}\eta^2+tD(\eta),\qquad D=\frac14\,s\!\left(\frac{1+3\eta}4\right)+\frac34\,s\!\left(\frac{1-\eta}4\right)-s\!\left(\frac14\right).$$

Since $s'(n)=\ln[n/(1-n)]$,

$$D'=\frac3{16}L,\qquad L(\eta)=\ln\frac{(1+3\eta)(3+\eta)}{3(1-\eta)^2}.$$

The conditions $\partial\phi/\partial\eta=0$ and $\phi=0$ read

$$\eta=tL(\eta),\qquad \frac3{32}\eta^2=tD(\eta).\tag{6}$$

Eliminating $t$ leaves

$$G(\eta)\equiv\frac3{32}\,\eta L(\eta)-D(\eta)=0.\tag{7}$$

This has one root in $0<\eta<1$. Indeed $G(0)=G'(0)=0$ and $G''=\tfrac3{32}\eta L''$, with $L''(0)=-64/9$ and

$$L'''=\frac{54}{(1+3\eta)^3}+\frac2{(3+\eta)^3}+\frac4{(1-\eta)^3}>0 .$$

So $G$ starts concave and negative, turns convex, and diverges to $+\infty$ as $\eta\to1$. Solving (7) numerically and using (6),

$$\eta_0=0.464,\qquad t_0=0.2050,\qquad t_s=\frac3{16}=0.1875.\tag{8}$$

A state with $\eta>0$ has $\phi<0$ when $t<3\eta^2/(32D)$. The slope of this threshold has the sign of $-G$, so $t_0$ is its maximum. The ordered solutions $t=\eta/L$ of the first condition in (6) extend up to the point where $\eta L'=L$, at $t_u=0.2071$.

**Unequal amplitudes do not do better.** By (2), Eq. (4) can be written

$$\phi=\overline{g(n_\alpha)}-g(c),\qquad g(n)=t\,s(n)-\tfrac12n^2 .$$

At a minimum subject to $\sum_\alpha n_\alpha=1$, the four slopes $g'(n_\alpha)$ are equal. At $t=t_0$, $g$ is concave between $n_\pm=\tfrac12\left(1\pm\sqrt{1-4t_0}\right)$ and convex outside. Three facts follow.

1. Two occupations cannot both lie between $n_-$ and $n_+$, since moving B atoms from one sublattice to the other would lower $\phi$.
2. No occupation can reach $n_+=0.712$. The common slope would then be at least $g'(n_+)$. Every occupation would be at least $n_*=0.122$, the lower root of $g'(n_*)=g'(n_+)$. But $n_++3n_*=1.08$ exceeds 1.
3. Occupations at or below $n_-$ coincide, because $g'$ increases there.

A minimum at $t_0$ is thus uniform or of L1₂ form with $\eta>0$, and its lowest value is $\phi=0$. For $t>t_0$ every nonuniform state (3) has $\phi>0$, because the bracket in (4) is positive by convexity of $s$.

## Route 2: Gaussian transformation of the partition function

**Long-range model.** Let $w_s$ be the sum of $w$ from one site to its own sublattice, and $w_d$ the sum to any one of the other three. The table gives

$$W(0)=w_s+3w_d,\qquad W=w_s-w_d .$$

Spread each sum evenly over the $N/4$ sites of its sublattice. The coupling becomes

$$w(\mathbf r-\mathbf r')\;\to\;\frac1N\Big[W(0)+W\sum_j\sigma_j(\mathbf r)\,\sigma_j(\mathbf r')\Big],$$

which equals $4w_s/N$ within a sublattice and $4w_d/N$ between two. Up to a constant at fixed $c$,

$$\frac{H}{k_BT}=-\frac1{2Nt}\sum_jM_j^2,\qquad M_j=\sum_{\mathbf r}\sigma_j(\mathbf r)\,p(\mathbf r).$$

By (3), $\langle M_j\rangle=N\eta_j/4$.

**Decoupling.** Apply to each wave the Hubbard–Stratonovich identity

$$e^{M^2/2Nt}=\sqrt{\frac{Nt}{2\pi}}\int_{-\infty}^{\infty}dh\;e^{-Nth^2/2+hM}.$$

The atoms now feel a dimensionless field $u=\sum_jh_j\sigma_j$, with value $u_\alpha$ on sublattice $\alpha$, and no longer interact. What remains is the average of $\exp\sum_{\mathbf r}up$ over all arrangements of $Nc$ B atoms.

To evaluate it, fill the sites independently with probability $c$ and condition on the total $Nc$. One site has the cumulant generating function

$$K(x)=\ln(1-c+ce^x)=cx+\frac q2x^2+\frac{q(1-2c)}6x^3+O(x^4).$$

Adding a uniform field $y$ multiplies every arrangement of $Nc$ atoms by the same factor $e^{Ncy}$, which can be divided out. Choose $y$ so that the mean composition in the field, $\overline{K'(y+u_\alpha)}$, equals $c$. The probability of the total $Nc$ is then of order $N^{-1/2}$, so the conditioning drops out of the logarithm per site. The average is $e^{N\Lambda}$ to leading exponential order, with

$$\Lambda=\min_y\left[\,\overline{K(y+u_\alpha)}-cy\right].\tag{9}$$

The chosen $y$ is a minimum because $K$ is convex.

**Laplace's method.** The partition function is proportional to $\int d^3h\,e^{-N\psi/t}$, where

$$\psi=\frac{t^2}2\sum_jh_j^2-t\Lambda .\tag{10}$$

As $N\to\infty$, the minimum of $\psi$ is the free energy per site in units of $|W|$, measured from the random alloy. The occupations are $n_\alpha=K'(y+u_\alpha)$, and stationarity gives

$$th_j=\overline{\sigma_jn_\alpha}=\frac{\eta_j}4 .\tag{11}$$

**Small fields.** Since $\overline u=0$, the minimising $y$ is of second order in the fields and enters $\Lambda$ at fourth order. With (2),

$$\psi=\frac t2\,(t-q)\sum_jh_j^2-t\,q\,(1-2c)\,h_1h_2h_3+O(h^4).\tag{12}$$

The disordered state loses stability at $t_s=q$. The cubic coefficient is $-t$ times the third cumulant $q(1-2c)$ of a site occupation. At $t=q$, substituting $h_j=\eta_j/4q$ turns the cubic term into $-(1-2c)\eta_1\eta_2\eta_3/(64q)$, as in (5).

**Closed form at $c=1/4$.** Take $h_1=h_2=h_3=h>0$. The field is $3h$ on sublattice 0 and $-h$ on the others. Let $\xi=\tfrac13e^{y-h}$ be the odds $n/(1-n)$ on sublattices 1, 2 and 3. The odds on sublattice 0 are $z\xi$, with $z=e^{4h}$. The composition condition is

$$\frac{z\xi}{1+z\xi}+\frac{3\xi}{1+\xi}=1,\qquad\text{or}\qquad 3z\xi^2+2\xi-1=0 .$$

Its positive root is $\xi=1/(1+R)$, with $R=\sqrt{1+3e^{4h}}$. Hence

$$n_0=\frac{R-1}{R+2},\qquad n_1=\frac1{R+2},\qquad \eta=\frac{R-2}{R+2}.$$

Insert $y=h+\ln3\xi$ in (9):

$$\Lambda(h)=\ln\frac{R+2}4-\frac12\ln\frac{R+1}3-\frac h4 .$$

With $dR/dh=2(R^2-1)/R$, its derivative is $\Lambda'=\tfrac34(R-2)/(R+2)$.

Now $\psi=\tfrac32t^2h^2-t\Lambda$. It is stationary when $3th=\Lambda'$ and zero when $\tfrac32th^2=\Lambda$. Eliminating $t$,

$$\Lambda(h)=\frac{3h}8\,\frac{R-2}{R+2}.\tag{13}$$

The numerical solution is $h_0=0.5652$, with $R_0=5.457$. Then

$$\eta_0=\frac{R_0-2}{R_0+2}=0.464,\qquad t_0=\frac{\eta_0}{4h_0}=0.2050,$$

in agreement with (8).

**Result of both routes.** The three ⟨100⟩ waves admit a cubic invariant with coefficient proportional to $1-2c$. At $c=1/4$ the free energies are equal at $k_BT_0=0.205\,|W(100)|$, where $\eta$ jumps from 0 to 0.46. This lies above the spinodal $k_BT_s=0.1875\,|W(100)|$.

## What each route assumes

**Both** assume a rigid fcc lattice, temperature-independent pair energies, $W<0$ and $N\to\infty$. Both compare states with the period of the cubic cell and the same composition.

**Route 1** keeps the Hamiltonian (1) and restricts the distribution to independent sites. Each free energy it gives is an upper bound, and $T_0$ is the crossing of two such bounds. Equality of the three amplitudes at $T_0$ is derived.

**Route 2** changes the Hamiltonian to couplings of order $1/N$ with the same $W(0)$ and $W(100)$. It needs neither a trial distribution nor a mixing entropy. The condition $W<0$ makes the Gaussian fields real. Equality of the three fields is a premise of (13).

**Why they agree.** Inverting $n_\alpha=K'(y+u_\alpha)$ gives $s'(n_\alpha)=s'(c)+y+u_\alpha$, and (11) gives $tu_\alpha=n_\alpha-c$. Together these make $g'(n_\alpha)$ the same on all sublattices, which is the stationarity condition of Route 1. On the L1₂ line, $4h=L(\eta)$ and $\Lambda+D=\tfrac3{16}\eta L$. Hence $\psi=\phi$ wherever $\eta=tL$.

**The constraint of equal composition.** Since $\phi$ is stationary in $\eta$, the exchange chemical potentials of the ordered and disordered states at $T_0$ differ by

$$\Delta\mu=|W|\,\frac{\partial\phi}{\partial c}=k_BT_0\left[\,\overline{s'(n_\alpha)}-s'(c)\right]=−0.201\,k_BT_0 .$$

This is negative. If the constraint is lifted and interfaces cost no free energy per site, moving B atoms from a disordered region into an ordered one lowers the total. The point $(c=1/4,\,T_0)$ then lies inside a two-phase field, with the ordered phase the richer in B.

## A model alloy of composition Ni₃Fe

Take A = Ni and B = Fe in (1), with an assumed $T_0$ of 780 K. Assume also that $w$ acts between nearest neighbours alone, with value $v$. Each site has four neighbours on each other sublattice, so $w_s=0$, $w_d=4v$ and $W=-4v$. The values below belong to this mean-field model.

| Quantity | Formula | Value |
|---|---|---|
| Ordering energy $\lvert W\rvert$ | $k_BT_0/t_0$ | 328 meV |
| Pair interaction $v$ | $\lvert W\rvert/4$ | 82.0 meV |
| Spinodal $T_s$ | $T_0\,t_s/t_0$ | 713 K |
| End of the ordered branch | $T_0\,t_u/t_0$ | 788 K |
| Fe fraction on cube corners at $T_0$ | $(1+3\eta_0)/4$ | 0.598 |
| Fe fraction on face centres at $T_0$ | $(1-\eta_0)/4$ | 0.134 |
| Energy drop per atom on ordering | $\tfrac3{32}\lvert W\rvert\eta_0^2$ | 6.60 meV |
| Entropy drop per atom on ordering | $k_BD(\eta_0)$ | 0.0983 $k_B$ |

Over the 67 K between $T_s$ and $T_0$, the disordered state of the model is locally stable although the L1₂ state has the lower free energy.